\section*{Band-overlap factors and Fröhlich scattering of holes in the spherical model}

Q. A longitudinal optical phonon makes an electric potential that hardly changes across a unit cell. Such a potential cannot see whether a hole is heavy or light. Why should a hole not scatter at the same polar rate as an electron with the same mass?

A. The potential does not see the band label, but the hole states carry a spinor that turns with the wave vector. Near the top of the valence band there are four cell functions, forming a multiplet of angular momentum $j=3/2$. A slowly varying potential acts as the unit matrix on these four functions. Its matrix element between $\mathbf k$ and $\mathbf k'$ is therefore the plane-wave element times the inner product of two spinors, and these are in general not parallel.

I assume that the split-off band is far away and use the spherical Luttinger Hamiltonian. Hole energies count positive, and the algebra is in atomic units:
\begin{equation}
H=\tfrac12\left(\gamma_1+\tfrac52 g\right)k^2-g(\mathbf k\cdot\mathbf J)^2 .
\label{H}
\end{equation}
Here $\gamma_1$ is a Luttinger parameter and $g$ is the common value of the other two, $\gamma_2=\gamma_3=g$. If $m$ is the component of $\mathbf J$ along $\mathbf k$, then
\begin{align}
m=\pm\tfrac32:&\quad E=\tfrac12\left(\gamma_1+\tfrac52g-\tfrac92g\right)k^2=\tfrac12(\gamma_1-2g)k^2,\\
m=\pm\tfrac12:&\quad E=\tfrac12\left(\gamma_1+\tfrac52g-\tfrac12g\right)k^2=\tfrac12(\gamma_1+2g)k^2 .
\end{align}
For $0<2g<\gamma_1$ the first doublet is heavy and the second light, with $1/m_h=\gamma_1-2g$ and $1/m_l=\gamma_1+2g$. The quantization axis is the direction of motion, so changing that direction changes the spinors.

Q. Each band is a doublet. I can choose any basis in it, so the overlap of one spinor with another is arbitrary. What number can you attach to a pair of bands?

A. The sum over both final states, which does not depend on the basis. Let $\mathbf n$ and $\mathbf n'$ be the directions of $\mathbf k$ and $\mathbf k'$, and define
\begin{equation}
Q(\mathbf n)=(\mathbf n\cdot\mathbf J)^2-\tfrac54 .
\end{equation}
It equals $\tfrac94-\tfrac54=1$ on heavy states and $\tfrac14-\tfrac54=-1$ on light ones. The projectors on the doublets are thus
\begin{equation}
P_h=\tfrac12(1+Q),\qquad P_l=\tfrac12(1-Q).
\label{proj}
\end{equation}
For an initial spinor $|u\rangle$ in band $i$, the summed squared overlap with band $f$ is $\langle u|P_f(\mathbf n')|u\rangle$. We need $Q(\mathbf n')$ inside the initial doublet.

Q. That could still depend on $|u\rangle$. Do you average over it?

A. No average is needed, as the matrix elements show. Put $z$ along $\mathbf n$ and $\mathbf n'$ in the $xz$ plane, at angle $\theta$. Then
\begin{equation}
(\mathbf n'\cdot\mathbf J)^2=\cos^2\theta\,J_z^2+\sin^2\theta\,J_x^2
+\sin\theta\cos\theta\,(J_zJ_x+J_xJ_z).
\label{square}
\end{equation}
The last term changes $m$ by one and has no diagonal element. By symmetry about $z$, $\langle J_x^2\rangle=\tfrac12(\tfrac{15}{4}-m^2)$, which is $\tfrac34$ for $m=\pm\tfrac32$ and $\tfrac74$ for $m=\pm\tfrac12$. Hence
\begin{align}
m=\pm\tfrac32:\quad \langle Q(\mathbf n')\rangle
&=\tfrac94\cos^2\theta+\tfrac34(1-\cos^2\theta)-\tfrac54
=\tfrac12(3\cos^2\theta-1),\\
m=\pm\tfrac12:\quad \langle Q(\mathbf n')\rangle
&=\tfrac14\cos^2\theta+\tfrac74(1-\cos^2\theta)-\tfrac54
=-\tfrac12(3\cos^2\theta-1).
\end{align}
Now the off-diagonal elements. The heavy states differ by three units of $m$, and (\ref{square}) changes $m$ by at most two, so they are not connected. The light states differ by one unit. The last term of (\ref{square}) could connect them, but its element is proportional to $\tfrac12+(-\tfrac12)=0$. Inside each doublet $Q(\mathbf n')$ is thus a number, $+P_2$ for heavy and $-P_2$ for light, with $P_2=\tfrac12(3\cos^2\theta-1)$. Every initial spinor gives the same total.

Insert this in (\ref{proj}). For heavy to heavy the result is $\tfrac12(1+P_2)$. For light to light the two minus signs cancel and the result is the same. For heavy to light, and the reverse, it is $\tfrac12(1-P_2)$:
\begin{align}
G_{hh}=G_{ll}&=\tfrac12+\tfrac14(3\cos^2\theta-1)=\tfrac14(1+3\cos^2\theta),\label{like}\\
G_{hl}=G_{lh}&=\tfrac12-\tfrac14(3\cos^2\theta-1)=\tfrac34\sin^2\theta .\label{unlike}
\end{align}

Q. At $\theta=180^\circ$ you find $G_{hh}=1$. I expected a spinor to forbid backscattering.

A. A single helicity state is indeed forbidden to return to the same helicity. Reversing $\mathbf k$ turns the state with $m=\tfrac32$ along $\mathbf k$ into one with $m=-\tfrac32$ along $\mathbf k'$. That state belongs to the same doublet, so the summed factor is one. The weakest like-band scattering is sideways, with $G_{hh}=\tfrac14$ at $90^\circ$, where the unlike factor reaches $\tfrac34$. At each angle the two factors add to one, because the four spinors at $\mathbf k'$ are complete.

Q. Before you integrate, where does the strength of the Fr\"ohlich coupling come from? A wrong factor of two there would spoil every rate.

A. From the static energy of a charge. Consider one phonon mode of frequency $\omega$, coupled to a fixed unit charge by a real amplitude $M$. Completing the square gives
\begin{equation}
\omega b^\dagger b+M(b+b^\dagger)
=\omega\left(b^\dagger+\frac M\omega\right)\left(b+\frac M\omega\right)-\frac{M^2}{\omega},
\end{equation}
so the lattice lowers the energy by $M^2/\omega$. The field energy of the charge at wave vector $\mathbf q$ in volume $V$ is $2\pi/(Vq^2\epsilon)$. The dielectric constant is $\epsilon_\infty$ when the ions are held and $\epsilon_0$ when they relax. Equating the two energy gains,
\begin{equation}
|M_q|^2=\frac{2\pi\omega C}{Vq^2},\qquad C=\frac1{\epsilon_\infty}-\frac1{\epsilon_0}.
\end{equation}
The sign of the charge drops out, so holes and electrons share this strength. I take $\omega$ independent of $q$.

Q. Then put the factor in and show me the rate.

A. A hole of energy $E$ in band $i$ goes to band $f$ with energy $E'=E-\omega$ on emission or $E+\omega$ on absorption. Let $n=N+1$ for emission and $n=N$ for absorption, with $N$ the Bose occupation. I take the final states to be empty. With $\mu=\cos\theta$, the golden rule reads
\begin{align}
W_{if}&=2\pi n\,V\!\int\!\frac{d^3k'}{(2\pi)^3}\,|M_q|^2\,G_{if}\,
\delta\!\left(\frac{k'^2}{2m_f}-E'\right)\\
&=\frac{2\pi\cdot2\pi\omega C\cdot2\pi}{(2\pi)^3}\,n\,m_fk'\int_{-1}^{1}\frac{G_{if}\,d\mu}{q^2}.
\end{align}
One factor $2\pi$ came from the azimuth, and $\int k'^2\delta\,dk'=k'^2/(k'/m_f)=m_fk'$. The two final spin states are already counted in $G_{if}$. The fraction in front reduces to $\omega C$. Writing
\begin{equation}
q^2=k^2+k'^2-2kk'\mu=2kk'(a-\mu),\qquad a=\frac{k^2+k'^2}{2kk'},
\end{equation}
we obtain
\begin{equation}
W_{if}=\frac{C\omega m_f n}{2k}\,I_{if},\qquad
I_{if}=\int_{-1}^{1}\frac{G_{if}(\mu)}{a-\mu}\,d\mu .
\label{rate}
\end{equation}
Two integrals are needed. Since $a\pm1=(k\pm k')^2/(2kk')$,
\begin{equation}
L\equiv\int_{-1}^{1}\frac{d\mu}{a-\mu}=\ln\frac{a+1}{a-1}=2\ln\left|\frac{k+k'}{k-k'}\right| .
\end{equation}
For the second, divide out the polynomial, $\mu^2/(a-\mu)=-\mu-a+a^2/(a-\mu)$. The odd term integrates to zero, leaving $a^2L-2a$. Therefore
\begin{align}
I_{\rm plain}&=L\qquad(G=1),\\
I_{\rm like}&=\tfrac14\left[L+3(a^2L-2a)\right]=\tfrac14\left[(1+3a^2)L-6a\right],\label{Ilike}\\
I_{\rm unlike}&=\tfrac34\left[L-(a^2L-2a)\right]=\tfrac34\left[2a-(a^2-1)L\right].\label{Iunlike}
\end{align}
I call a rate plain when it has $G=1$ and everything else unchanged.

Q. The last two add up to $L$. So the overlap merely shares the old rate between two bands?

A. They add to $L$ at the same $a$, that is, at the same $k'$. At one final energy the heavy and light bands have different $k'$ and different $m_f$. The completeness of the spinors therefore does not conserve the total rate.

Q. Is there a regime where I can guess the reduction without logarithms?

A. Just above the emission threshold. There $k'\to0$ and $a\to\infty$, so the phonon wave vector is nearly $\mathbf k$ whatever the final direction. The factor is then averaged over the sphere, and both averages are one half. To see the approach, expand $1/(a-\mu)=1/a+\mu/a^2+\mu^2/a^3+\dots$. The integral of $G$ over $\mu$ is 1 in both cases, against 2 for the plain rate. The integral of $\mu^2G$ is $\tfrac7{15}$ for like and $\tfrac15$ for unlike bands, against $\tfrac23$. Dividing the series,
\begin{equation}
\frac{I_{\rm like}}{L}\simeq\frac12\left(1+\frac{2}{15a^2}\right),\qquad
\frac{I_{\rm unlike}}{L}\simeq\frac12\left(1-\frac{2}{15a^2}\right).
\end{equation}

The opposite regime is $k'\to k$, where $a\to1$ and small $q$ dominates. Since $(a^2-1)L\to0$,
\begin{equation}
I_{\rm like}\to L-\tfrac32,\qquad I_{\rm unlike}\to\tfrac32 .
\label{forward}
\end{equation}
A fast heavy hole staying in its band approaches the first form. The logarithm grows, so the relative reduction slowly disappears.

Q. But $k'=k$ can also happen between different bands, at a finite energy. Your plain rate is infinite there.

A. It is, logarithmically. Take a light hole that emits a phonon and becomes heavy. Equal wave vectors require $m_lE=m_h(E-\omega)$, or
\begin{equation}
E^*=\frac{\omega}{1-m_l/m_h}.
\end{equation}
The phonon then has $q=0$ in the forward direction. Heavy and light spinors at the same $\mathbf k$ are orthogonal, and $\sin^2\theta$ cancels the divergence of $1/q^2$. By (\ref{forward}) the rate stays finite, with $I=\tfrac32$.

Q. Let me see numbers, with the arithmetic.

A. I take rough, GaAs-like values: $\gamma_1=7.0$, $\gamma_2=2.1$, $\gamma_3=2.9$, a phonon of 0.036 eV, $\epsilon_\infty=10.9$, $\epsilon_0=12.9$ and 300 K. The spherical average is $g=(2\gamma_2+3\gamma_3)/5=2.58$, so $m_h=1/1.84=0.543$ and $m_l=1/12.16=0.082$ electron masses. Further, $C=0.01422$ and $N=0.331$.

A heavy hole of 0.1 eV has $k=0.1194$ \AA$^{-1}$. After emission into its own band it has 0.064 eV and $k'=0.0955$ \AA$^{-1}$, a ratio of 0.8, so $a=1.025$ and $L=2\ln9=4.394$. To get the prefactor of (\ref{rate}) in these units, restore $e^2/4\pi\varepsilon_0=14.40$ eV\,\AA, $\hbar^2/m_e=7.620$ eV\,\AA$^2$ and $\hbar=6.582\times10^{-4}$ eV\,ps:
\begin{equation}
\frac{0.01422\times14.40\times0.036\times0.5435\times1.3306}
{2\times0.1194\times7.620\times6.582\times10^{-4}}=4.45\ {\rm ps}^{-1}.
\end{equation}
The plain rate is $4.45\times4.394=19.6$ ps$^{-1}$. With the overlap, (\ref{Ilike}) gives $I=(4.152\times4.394-6.150)/4=3.024$ and a rate of 13.5 ps$^{-1}$.

For emission into the light band $a=1.762$. The plain rate is 0.87 ps$^{-1}$ and the rate with overlap is 0.41 ps$^{-1}$. Adding absorption, the heavy total falls from 26.4 to 18.1 ps$^{-1}$, by 31\%. For a light hole of the same energy it falls from 38.1 to 19.3 ps$^{-1}$, by 49\%. The light hole loses more because its largest channel leads into the heavy band, where the rate drops from 24.3 to 10.6 ps$^{-1}$.

The energy dependence follows the limits. For heavy-to-heavy emission, the ratio of the rate with overlap to the plain rate is 0.507 at 0.037 eV, 0.577 at 0.05 eV and 0.732 at 0.15 eV. For heavy-to-light emission it stays slightly below one half, falling from 0.499 to 0.469 between 0.037 and 0.15 eV.

At $E^*=0.0424$ eV the light-to-heavy emission rate with overlap is 26.4 ps$^{-1}$. One part in a thousand above $E^*$ the plain rate is 231 ps$^{-1}$, and one part in a million above it is 474 ps$^{-1}$.

As a test of the closed forms, I summed the golden rule directly over final momenta for the 0.1 eV hole. The spinors came from diagonalizing (\ref{H}), and a Gaussian of standard deviation 0.0005 eV replaced the delta function. All eight combinations of initial band, final band, emission and absorption agreed with (\ref{rate}) to within 0.1\%. The numerical output lists the separate rates.

Q. A mobility does not care about how often a hole scatters, but about how much momentum it loses. Is the reduction the same?

A. No. Weight each event by the fraction of the initial momentum lost along $\mathbf k$:
\begin{equation}
1-\frac{k'}{k}\mu=\frac{2k^2-2kk'\mu}{2k^2}=\frac{k^2-k'^2+q^2}{2k^2}.
\end{equation}
The term $q^2$ cancels the Coulomb denominator, and the rest multiplies the ordinary rate:
\begin{equation}
\Gamma_{if}=W_{if}\,\frac{k^2-k'^2}{2k^2}+\frac{C\omega m_fk'n}{2k^2}\,g_0,
\qquad g_0=\int_{-1}^{1}G_{if}\,d\mu .
\end{equation}
With either overlap factor $g_0=1$, and for the plain rate $g_0=2$. For heavy-to-heavy emission at 0.1 eV the second term is $4.45\times0.8\,g_0=3.56\,g_0$ ps$^{-1}$. The plain sum is $0.18\times19.6+7.12=10.6$ ps$^{-1}$, and with overlap it is $0.18\times13.5+3.56=6.0$ ps$^{-1}$. The loss falls by 44\% while the rate falls by 31\%, since the factor spares forward events, which cost little momentum, and weakens sideways ones.

Over all channels the heavy-hole loss falls from 13.3 to 7.1 ps$^{-1}$. For the light hole it falls from 13.8 to 10.1 ps$^{-1}$, by 27\%, less than its rate does. In light-to-heavy emission $k'$ is about twice $k$, so a forward event increases the momentum along $\mathbf k$ and counts as a negative loss. The overlap weakens these events too, and suppresses them completely only at $\theta=0$. This $\Gamma$ describes loss out of one state. A mobility also requires the coupled distributions of both bands, because the velocity at given $\mathbf k$ depends on the band.

Q. Real valence bands are warped, and polar scattering is not alone. How far would you trust 18 ps$^{-1}$ for GaAs?

A. As a model value whose error may be tens of per cent. The parameters are near those of GaAs, but the spherical bands are not. With the cubic four-band Luttinger Hamiltonian and its own spinors, the split-off band still left out, at fixed energy 0.1 eV, heavy-hole emission into both bands is 17.8, 13.6 and 11.0 ps$^{-1}$ for $\mathbf k$ along [100], [110] and [111]. The spherical value is 13.9 ps$^{-1}$. Putting the mass along $\mathbf k$ into the spherical formula would give the wrong trend: at fixed energy the heavy-to-heavy rate grows as $m_h/k\propto\sqrt{m_h}$, yet the mass is larger along [111] than along [100]. The final states lie in many directions, so their masses do not all follow the mass along $\mathbf k$. The initial wave vector does follow it, and here a larger $k$ lowers the rate. With a spherical final band and the overlap set to one, the change of the initial $k$ alone makes the heavy-to-heavy rate fall from [100] to [111]; warping only the final band has the opposite effect. The overlap factor is not the cause: the rates fall from [100] to [111] even when it is set to one.

A nonpolar optical deformation field of roughly 9 eV/\AA, taken as isotropic and acting at full strength into the heavy band, adds an emission rate of about 6 ps$^{-1}$. That is nearly half the polar emission. It scales with the square of a poorly known field, so it is an estimate of size.

Q. And the split-off band, and the other holes?

A. With spherical bands and a split-off gap of 0.34 eV, a six-band calculation raises heavy-to-light emission from 0.41 to 0.50 ps$^{-1}$. The heavy state remains pure $j=3/2$, so the $\sin^2\theta$ shape survives, multiplied by the $j=3/2$ weight 0.983 of the final light state. That weight lowers the rate, so the increase comes from the changed light-band dispersion. The channel is small, and total heavy-hole emission moves by less than 1\%. Warped bands are far more sensitive. With the cubic parameters and the same gap, heavy-hole emission is 19.1, 9.2 and 13.0 ps$^{-1}$ along [100], [110] and [111], against 17.8, 13.6 and 11.0 ps$^{-1}$ without the split-off band. Along [110] the initial heavy state itself keeps only 0.91 of its weight in $j=3/2$. For an initial light hole of 0.1 eV, the spherical six-band model changes the total rate from 19.3 to 19.0 ps$^{-1}$ and the reduction by the overlap from 49\% to 52\%.

At $10^{17}$ holes per cm$^3$, static screening would lower the heavy-hole emission from 13.9 to 13.0 ps$^{-1}$. The plasma energy is about 0.005 eV, well below the phonon energy, so the holes cannot fully follow the phonon field and the static 6\% overstates the effect. With the heavy-hole response taken at the phonon frequency, the emission rate changes by less than 1\%, and slightly upward. The final states are empty to about one part in a thousand. In a layer doped near $10^{19}$ cm$^{-3}$ neither simplification would be safe. Strain or confinement that splits the two bands at $k=0$ also changes the spinors, and with them (\ref{like}) and (\ref{unlike}).

Q. One last doubt. Is the golden rule itself safe at such rates?

A. Marginally. The heavy total of 18.1 ps$^{-1}$ corresponds to a level width $\hbar W=0.012$ eV, one third of the phonon energy. Energy conservation is then not sharp on the scale of the structure near threshold. In particular, $E^*$ lies 0.006 eV above threshold, while the light-to-heavy emission rate there, taken alone, already implies a width of 0.017 eV. The cancellation at $q=0$ rests on the orthogonality of the spinors and does not need sharp levels, but the rate quoted at $E^*$ is only a lowest-order value. Spreading the final energy over a Lorentzian of full width 0.017 eV would lower it from 26.4 to about 14 ps$^{-1}$, partly because some of the spread falls below the band edge.

\section*{Calculated quantities}
\begin{verbatim}
rough gamma1, gamma2, gamma3: 7.0 2.1 2.9; spherical g 2.580
masses heavy, light (m_e): 0.5435 0.0822
phonon 0.036 eV, eps_inf 10.9, eps_0 12.9, C 0.01422
T 300 K, kT 0.02585 eV, Bose N 0.3306
hole energy 0.1 eV, after emission 0.064 eV
theta 0 deg: like 1.0000, unlike 0.0000
theta 45 deg: like 0.6250, unlike 0.3750
theta 90 deg: like 0.2500, unlike 0.7500
theta 180 deg: like 1.0000, unlike 0.0000
h->h emission: k 0.1194, k' 0.0955 1/A; a 1.0250
   rate plain 19.558, overlap 13.457 1/ps
h->l emission: k 0.1194, k' 0.0372 1/A; a 1.7623
   rate plain 0.867, overlap 0.411 1/ps
h->h absorption: k 0.1194, k' 0.1393 1/A; a 1.0118
   rate plain 5.678, overlap 4.101 1/ps
h->l absorption: k 0.1194, k' 0.0542 1/A; a 1.3290
   rate plain 0.327, overlap 0.145 1/ps
h total: plain 26.430, overlap 18.115 1/ps
h momentum loss: plain 13.291, overlap 7.063 1/ps
l->h emission: k 0.0465, k' 0.0955 1/A; a 1.2714
   rate plain 24.307, overlap 10.581 1/ps
l->l emission: k 0.0465, k' 0.0372 1/A; a 1.0250
   rate plain 7.608, overlap 5.235 1/ps
l->h absorption: k 0.0465, k' 0.1393 1/A; a 1.6658
   rate plain 3.943, overlap 1.853 1/ps
l->l absorption: k 0.0465, k' 0.0542 1/A; a 1.0118
   rate plain 2.209, overlap 1.595 1/ps
l total: plain 38.067, overlap 19.264 1/ps
l momentum loss: plain 13.848, overlap 10.105 1/ps
heavy level width hbar*W: 0.01192 eV
emission overlap/plain at 0.037 eV: h->h 0.5072, h->l 0.4989
emission overlap/plain at 0.050 eV: h->h 0.5770, h->l 0.4887
emission overlap/plain at 0.100 eV: h->h 0.6881, h->l 0.4739
emission overlap/plain at 0.150 eV: h->h 0.7318, h->l 0.4690
l->h emission, k=k' at E* = 0.04242 eV; overlap rate 26.350 1/ps
   at E*(1+1e-03): plain 230.835, overlap 26.336 1/ps
   at E*(1+1e-06): plain 473.509, overlap 26.350 1/ps
heavy emission, spherical, both final bands: 13.868 1/ps
   warped bands, k along [100]: 17.831 1/ps
   warped bands, k along [110]: 13.578 1/ps
   warped bands, k along [111]: 10.982 1/ps
split-off gap 0.34 eV: six-band h->l emission 0.502 1/ps
   j=3/2 weight of the final light state 0.9829
hole density 1e+17 cm^-3: screening q_s 0.00801 1/A
   statically screened heavy emission 13.044 1/ps
   heavy-hole plasma energy 0.00482 eV; final occupation 7.90e-04
rough deformation field 9.0 eV/A, mass density 5.3 g/cm3
   nonpolar optical emission into heavy band 6.461 1/ps
level width / phonon energy: 0.3312
\end{verbatim}
